# Effective Diffusion Barrier from the Loss of Electron-Diffraction Oscillations: a numerical check

```python
"""
Effective diffusion barrier from the loss of growth oscillations.

Result under test: if oscillations on a vicinal surface vanish at a fixed
ratio D/F, the transition temperatures T1, T2 at fluxes F1, F2 give
    E = k ln(F2/F1) / (1/T1 - 1/T2).
D: diffusion coefficient (sites^2/s), F: flux (monolayers/s), k: Boltzmann
constant (eV/K), L: terrace width (sites), R = D/F.
Also tested: the shift for a prefactor proportional to T, and the effective
barrier E_hop + E_pair/2 when dimers dissociate (critical size 2).
The lattice model has irreversible attachment and no extra barrier at steps.
"""
import math
import random
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

K_B = k_joule / charge
T1, T2 = 833.0, 923.0
F1, F2 = 0.1, 1.0
MISCUT_DEG, STEP_NM, SITE_NM = 2.0, 0.28, 0.40
terrace_nm = STEP_NM / math.tan(math.radians(MISCUT_DEG))
L = round(terrace_nm / SITE_NM)


def inferred_barrier(t_low, t_high, flux_ratio):
    return K_B * math.log(flux_ratio) / (1 / t_low - 1 / t_high)


inverse_gap = 1 / T1 - 1 / T2
E_eff = inferred_barrier(T1, T2, F2 / F1)
E_linear = E_eff - K_B * math.log(T2 / T1) / inverse_gap
E_PAIR = 0.30
E_hop_pair = E_eff - E_PAIR / 2

# Mean adatom density on a terrace between absorbing steps, times R.
laplacian = (2 * np.eye(L - 1) - np.eye(L - 1, k=1) - np.eye(L - 1, k=-1))
profile = np.linalg.solve(laplacian, np.ones(L - 1))
mean_profile = profile.sum() / L
assert abs(mean_profile / (L**2 / 12) - 1) < 0.01  # lattice correction 1/L^2


# Rate equations: adatoms, dimers, larger islands, as functions of coverage.
def islands_per_terrace_square(ratio, dissociation):
    capture = 3.0

    def rates(_, y):
        adatoms, dimers, islands = y
        meet = capture * ratio * adatoms**2
        split = capture * ratio * dissociation * dimers
        to_trimer = capture * ratio * adatoms * dimers
        to_island = capture * ratio * adatoms * islands
        to_step = 12 * ratio * adatoms / L**2
        return [1 - 2 * meet + 2 * split - to_trimer - to_island - to_step,
                meet - split - to_trimer, to_trimer]

    run = solve_ivp(rates, (0, 0.5), [0.0, 0.0, 0.0], method="LSODA",
                    rtol=1e-8, atol=1e-14)
    assert run.success
    stable = run.y[2, -1] + (run.y[1, -1] if dissociation == 0 else 0)
    return stable * L**2


def transition_temperature(flux, prefactor, barrier, power=0, pair=None):
    def excess(temp):
        diffusion = (prefactor * (temp / T1)**power
                     * math.exp(-barrier / (K_B * temp)))
        q = 0.0 if pair is None else math.exp(-pair / (K_B * temp))
        return math.log(islands_per_terrace_square(diffusion / flux, q))
    return brentq(excess, 700, 1100, xtol=1e-4)


def recovered(prefactor, barrier, power=0, pair=None):
    temps = [transition_temperature(f, prefactor, barrier, power, pair)
             for f in (F1, F2)]
    return temps, inferred_barrier(temps[0], temps[1], F2 / F1)


temps_const, E_const = recovered(1e15, E_eff)
assert abs(E_const - E_eff) < 1e-3
temps_lin, E_app_lin = recovered(1e15, E_linear, power=1)
expected_lin = E_linear + K_B * math.sqrt(temps_lin[0] * temps_lin[1])
assert abs(E_app_lin - expected_lin) < 2e-3
temps_pair, E_app_pair = recovered(1e13, E_hop_pair, pair=E_PAIR)
# Local equilibrium of dimers is only approached, hence the wider tolerance.
assert abs(E_app_pair - (E_hop_pair + E_PAIR / 2)) < 0.02


# Lattice simulation of a vicinal surface with two descending steps.
def step_densities(ratio, seed, width=50):
    rnd = random.Random(seed).random
    nx = 2 * L
    size = nx * width
    height = [1 - (i // width) // L for i in range(size)]
    near = []
    for i in range(size):
        x, y = divmod(i, width)
        right = ((x + 1) % nx * width + y, -2 if x == nx - 1 else 0)
        left = ((x - 1) % nx * width + y, 2 if x == 0 else 0)
        near.append((right, left, (x * width + (y + 1) % width, 0),
                     (x * width + (y - 1) % width, 0)))
    mobile, place = [], [-1] * size

    def refresh(i):
        own = height[i]
        free = True
        for j, offset in near[i]:
            if height[j] + offset >= own:
                free = False
                break
        if free:
            if place[i] < 0:
                place[i] = len(mobile)
                mobile.append(i)
        elif place[i] >= 0:
            last = mobile.pop()
            if last != i:
                mobile[place[i]] = last
                place[last] = place[i]
            place[i] = -1

    def land(i):
        height[i] += 1
        refresh(i)
        for j, _ in near[i]:
            if place[j] >= 0:
                refresh(j)

    result, deposited = [], 0
    for target in (size // 2, size, 3 * size // 2):
        while deposited < target:
            count = len(mobile)
            if rnd() * (size + 4 * ratio * count) < size:
                land(int(rnd() * size))
                deposited += 1
            else:
                start = mobile[int(rnd() * count)]
                end = near[start][int(rnd() * 4)][0]
                height[start] -= 1
                refresh(start)
                land(end)
        edges = sum(abs(height[i] - height[near[i][d][0]] - near[i][d][1])
                    for i in range(size) for d in (0, 2))
        result.append(edges / size)
    return result


ratios = [1e4, 1e5, 1e6, 1e7]
curves, strength, spread = [], [], []
for ratio in ratios:
    runs = np.array([step_densities(ratio, seed) for seed in (11, 12)])
    swing = (runs[:, 0] + runs[:, 2]) / 2 - runs[:, 1]
    curves.append(runs.mean(axis=0))
    strength.append(swing.mean())
    spread.append(abs(swing[0] - swing[1]) / 2)
LOST_FRACTION = 0.3
assert strength[0] > 0.04
assert abs(strength[-1]) < LOST_FRACTION * strength[0]
R_lost = next(r for r, s in zip(ratios, strength)
              if s < LOST_FRACTION * strength[0])

# Error propagation against random sampling.
T_ERR = 5.0
E_err = E_eff * T_ERR * math.hypot(T1**-2, T2**-2) / inverse_gap
rng = np.random.default_rng(5)
sample1 = T1 + T_ERR * rng.standard_normal(200000)
sample2 = T2 + T_ERR * rng.standard_normal(200000)
sampled = K_B * math.log(F2 / F1) / (1 / sample1 - 1 / sample2)
assert abs(sampled.std() / E_err - 1) < 0.06  # second-order terms remain
common_shift = inferred_barrier(T1 + 10, T2 + 10, F2 / F1) - E_eff
drift_shift = K_B * math.log(2) / inverse_gap

# Scales implied by the simulated transition; rough desorption estimate.
D_first = R_lost * F1
D_second = R_lost * F2
to_cm2 = (SITE_NM * 1e-7)**2
prefactor_sites = D_first * math.exp(E_eff / (K_B * T1))
E_DES, NU_DES = 2.5, 1e13
stay_time = math.exp(E_DES / (K_B * T2)) / NU_DES
step_time = L**2 / (12 * D_second)

print(f"Transition temperatures: {T1:.0f} K and {T2:.0f} K")
print(f"Fluxes: {F1:.1f} and {F2:.1f} monolayers/s")
print(f"k ln(F2/F1): {K_B * math.log(F2 / F1):.5e} eV/K")
print(f"1/T1 - 1/T2: {inverse_gap:.5e} 1/K")
print(f"Effective barrier, constant prefactor: {E_eff:.4f} eV")
print(f"Barrier if prefactor is proportional to T: {E_linear:.4f} eV")
print(f"k sqrt(T1 T2): {K_B * math.sqrt(T1 * T2):.4f} eV")
print(f"Hop barrier if dimers bind by {E_PAIR:.2f} eV: {E_hop_pair:.4f} eV")
print(f"Miscut {MISCUT_DEG:.1f} deg, step height {STEP_NM:.2f} nm, "
      f"site spacing {SITE_NM:.2f} nm")
print(f"Terrace width: {terrace_nm:.2f} nm, taken as {L} sites")
print(f"R times mean adatom density: lattice {mean_profile:.2f}, "
      f"L^2/12 = {L**2 / 12:.2f}")
for name, temps, value in (
        ("constant prefactor", temps_const, E_const),
        ("prefactor ~ T", temps_lin, E_app_lin),
        ("dissociating dimers", temps_pair, E_app_pair)):
    print(f"Rate equations, {name}: {temps[0]:.1f} K, {temps[1]:.1f} K, "
          f"inferred {value:.4f} eV")
print("Lattice model: step density (edges/site) at 0.5, 1.0, 1.5 layers")
for r, c, s, d in zip(ratios, curves, strength, spread):
    print(f"  D/F = {r:.0e}: {c[0]:.3f} {c[1]:.3f} {c[2]:.3f}; "
          f"swing {s:.3f}, half-difference of two runs {d:.3f}")
print(f"Loss criterion: swing below {LOST_FRACTION:.1f} of that at "
      f"D/F = {ratios[0]:.0e}")
print(f"First D/F on this grid with oscillations lost: {R_lost:.0e}")
print(f"Implied D at {T1:.0f} K: {D_first:.1e} sites^2/s "
      f"= {D_first * to_cm2:.1e} cm2/s")
print(f"Implied D at {T2:.0f} K: {D_second:.1e} sites^2/s "
      f"= {D_second * to_cm2:.1e} cm2/s")
print(f"Implied prefactor D0: {prefactor_sites:.1e} sites^2/s")
print(f"Barrier error, independent {T_ERR:.0f} K errors: {E_err:.3f} eV "
      f"(sampled {sampled.std():.3f} eV)")
print(f"Barrier shift, both temperatures 10 K higher: {common_shift:.3f} eV")
print(f"Barrier shift, twofold drift of critical ratio: {drift_shift:.3f} eV")
print(f"Desorption inputs (rough): {E_DES:.1f} eV, {NU_DES:.0e} 1/s")
print(f"Stay time before desorption at {T2:.0f} K: {stay_time:.1f} s")
print(f"Time to reach a step at {T2:.0f} K: {step_time:.1e} s")
print(f"Fraction desorbed before reaching a step: {step_time / stay_time:.1e}")
print("checks complete")
```

It prints:

```
Transition temperatures: 833 K and 923 K
Fluxes: 0.1 and 1.0 monolayers/s
k ln(F2/F1): 1.98421e-04 eV/K
1/T1 - 1/T2: 1.17057e-04 1/K
Effective barrier, constant prefactor: 1.6951 eV
Barrier if prefactor is proportional to T: 1.6196 eV
k sqrt(T1 T2): 0.0756 eV
Hop barrier if dimers bind by 0.30 eV: 1.5451 eV
Miscut 2.0 deg, step height 0.28 nm, site spacing 0.40 nm
Terrace width: 8.02 nm, taken as 20 sites
R times mean adatom density: lattice 33.25, L^2/12 = 33.33
Rate equations, constant prefactor: 830.3 K, 919.7 K, inferred 1.6951 eV
Rate equations, prefactor ~ T: 794.9 K, 876.6 K, inferred 1.6915 eV
Rate equations, dissociating dimers: 819.0 K, 906.1 K, inferred 1.6910 eV
Lattice model: step density (edges/site) at 0.5, 1.0, 1.5 layers
  D/F = 1e+04: 0.559 0.363 0.513; swing 0.172, half-difference of two runs 0.013
  D/F = 1e+05: 0.462 0.347 0.402; swing 0.084, half-difference of two runs 0.003
  D/F = 1e+06: 0.305 0.379 0.352; swing -0.050, half-difference of two runs 0.003
  D/F = 1e+07: 0.303 0.349 0.333; swing -0.031, half-difference of two runs 0.031
Loss criterion: swing below 0.3 of that at D/F = 1e+04
First D/F on this grid with oscillations lost: 1e+06
Implied D at 833 K: 1.0e+05 sites^2/s = 1.6e-10 cm2/s
Implied D at 923 K: 1.0e+06 sites^2/s = 1.6e-09 cm2/s
Implied prefactor D0: 1.8e+15 sites^2/s
Barrier error, independent 5 K errors: 0.135 eV (sampled 0.138 eV)
Barrier shift, both temperatures 10 K higher: 0.039 eV
Barrier shift, twofold drift of critical ratio: 0.510 eV
Desorption inputs (rough): 2.5 eV, 1e+13 1/s
Stay time before desorption at 923 K: 4.5 s
Time to reach a step at 923 K: 3.3e-05 s
Fraction desorbed before reaching a step: 7.5e-06
checks complete
```
